# Surface-phonon branches of a free-standing polar slab in the nonretarded limit: test program

```python
"""
Result under test: a polar slab (thickness d, vacuum on both sides) has, in the
nonretarded limit, surface phonons where its permittivity eps(w) equals
-tanh(q d/2) (odd potential) or -coth(q d/2) (even potential).
q: in-plane wavenumber; w: phonon quantum energy in meV; lengths in nm.
eps(w) = eps_inf + S/(w_T^2 - w^2), S = eps_inf (w_L^2 - w_T^2),
w_T, w_L: transverse and longitudinal bulk energies.
Main check: ions moving in their own electrostatic field are discretized with
finite elements and their equation of motion is diagonalized.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solveh_banded
from scipy.optimize import brentq, newton

HBAR = const.hbar / const.e * 1e3              # meV s
HBAR_C = HBAR * const.c * 1e9                  # meV nm
K_B = const.k / const.e * 1e3                  # meV/K
PER_CM = const.e * 1e-3 / (const.h * const.c) / 100   # cm^-1 per meV

# Rough typical parameters of a suspended cubic silicon carbide membrane
thickness = 20.0
q_work = 0.05
eps_inf = 6.5
w_T, w_L = 99.0, 120.0
damping = 0.6
oxide_thickness = 1.0
oxide_eps = 5.0        # rough value for silicon dioxide near these energies
strength = eps_inf * (w_L**2 - w_T**2)
eps_static = eps_inf * w_L**2 / w_T**2


def ion_modes(q, transverse, strengths, coat_eps=1.0, n_film=60, n_out=300):
    """Diagonalize ions in their own field; return surface modes and bulk count."""
    transverse = np.array(transverse, float)
    coupling = np.sqrt(np.array(strengths, float))
    half = thickness / 2
    film = np.linspace(-half, half, n_film + 1)
    coat = half + np.linspace(0, oxide_thickness, 5)[1:]
    outer = coat[-1] + 18 / q * (np.arange(1, n_out + 1) / n_out)**2
    right = np.concatenate([coat, outer])
    nodes = np.concatenate([-right[::-1], film, right])
    h = np.diff(nodes)
    centre = np.abs(nodes[1:] + nodes[:-1]) / 2
    eps = np.where(centre < half, eps_inf,
                   np.where(centre < half + oxide_thickness, coat_eps, 1.0))
    main = np.zeros(len(nodes))
    main[:-1] += eps * (1 / h + q**2 * h / 3)
    main[1:] += eps * (1 / h + q**2 * h / 3)
    off = eps * (-1 / h + q**2 * h / 6)
    band = np.zeros((2, len(nodes) - 2))
    band[0] = main[1:-1]
    band[1, :-1] = off[1:-1]
    # Weighted gradient at film points: one normal, two in-plane rows per element
    gradient = np.zeros((3 * n_film, len(nodes) - 2))
    step = thickness / n_film
    for e in range(n_film):
        left = len(right) - 1 + e
        gradient[3 * e, left:left + 2] = np.array([-1, 1]) / np.sqrt(step)
        for row, s in ((1, 0.5 - 0.5 / np.sqrt(3)), (2, 0.5 + 0.5 / np.sqrt(3))):
            gradient[3 * e + row, left:left + 2] = (
                q * np.sqrt(step / 2) * np.array([1 - s, s]))
    potential = solveh_banded(band, gradient.T, lower=True)
    response = gradient @ potential
    response = (response + response.T) / 2
    dynamical = (np.kron(np.diag(transverse**2), np.eye(3 * n_film))
                 + np.kron(np.outer(coupling, coupling), response))
    values, vectors = np.linalg.eigh(dynamical)
    energies = np.sqrt(values)
    longitudinal = np.sqrt(np.linalg.eigvalsh(
        np.diag(transverse**2) + np.outer(coupling, coupling) / eps_inf))
    bulk = np.concatenate([transverse, longitudinal])
    surface = np.all(np.abs(energies[:, None] - bulk) > 1e-4, axis=1)
    n_longitudinal = np.sum(np.abs(energies - longitudinal[-1]) < 1e-4)
    return energies[surface], vectors[:, surface], potential, n_longitudinal


def branch_x(q):
    """Minus the required permittivity: lower branch first, then upper."""
    t = np.tanh(q * thickness / 2)
    return np.array([1 / t, t])


def formula_energy(q):
    return np.sqrt(w_T**2 + strength / (eps_inf + branch_x(q)))


def permittivity(w):
    return eps_inf + strength / (w_T**2 - w**2)


def normal_share(q):
    a = q * thickness
    major = 0.5 * (1 + a / np.sinh(a))
    return np.array([1 - major, major])


# Frequencies, number of branches, parity and polarization from moving ions
largest_error = 0.0
for qd in (0.2, 1.0, 5.0):
    q = qd / thickness
    found, vectors, potential, n_long = ion_modes(q, [w_T], [strength])
    assert len(found) == 2 and n_long == 59
    error = np.max(np.abs(found - formula_energy(q)))
    largest_error = max(largest_error, error)
    assert error < 2e-3       # finite-element error of order (q h)^2
    for j, sign in enumerate((1, -1)):
        phi = potential @ vectors[:, j]
        parity = phi @ phi[::-1] / (phi @ phi)
        assert abs(parity - sign) < 1e-5
        share = np.sum(vectors[0::3, j]**2)
        assert abs(share - normal_share(q)[j]) < 2e-3

# Two polar vibrations: one root per vibration for each condition
two_T = np.array([60.0, 99.0])
two_S = np.array([5000.0, 20000.0])
two_L = np.sqrt(np.linalg.eigvalsh(
    np.diag(two_T**2) + np.outer(np.sqrt(two_S), np.sqrt(two_S)) / eps_inf))
two_roots = []
for x in branch_x(q_work):
    for low, high in zip(two_T, two_L):
        two_roots.append(brentq(
            lambda w: eps_inf + np.sum(two_S / (two_T**2 - w**2)) + x,
            low + 1e-6, high - 1e-9))
two_found = ion_modes(q_work, two_T, two_S)[0]
assert len(two_found) == 4
assert np.max(np.abs(two_found - np.sort(two_roots))) < 2e-3

# Worked example and mesh refinement
energy = formula_energy(q_work)
coarse = ion_modes(q_work, [w_T], [strength])[0]
fine = ion_modes(q_work, [w_T], [strength], n_film=120, n_out=600)[0]
mesh_shift = np.max(np.abs(fine - coarse))
assert mesh_shift < 2e-3
assert np.max(np.abs(fine - energy)) < 2e-3

# Group velocity against finite differences of the ion modes
half_qd = q_work * thickness / 2
x_slope = thickness / 2 * np.array([-1 / np.sinh(half_qd)**2,
                                   1 / np.cosh(half_qd)**2])
slope = -strength * x_slope / (2 * energy * (eps_inf + branch_x(q_work))**2)
dq = 0.02 * q_work
numeric_slope = (ion_modes(q_work + dq, [w_T], [strength])[0]
                 - ion_modes(q_work - dq, [w_T], [strength])[0]) / (2 * dq)
assert np.allclose(numeric_slope, slope, rtol=0.01)
velocity = slope * 1e-9 / HBAR

# Thin-slab slopes; remaining difference is the next order in q d
thin_slope = thickness * (w_L**2 - w_T**2) / 4 * np.array(
    [eps_inf / w_T, -1 / (eps_inf * w_L)])
q_thin = 2e-4
thin_modes = ion_modes(q_thin, [w_T], [strength])[0]
assert len(thin_modes) == 2
assert np.allclose((thin_modes - np.array([w_T, w_L])) / q_thin,
                   thin_slope, rtol=0.02)
thin_velocity = thin_slope * 1e-9 / HBAR

# Thick-slab splitting
w_S = np.sqrt(w_T**2 + strength / (eps_inf + 1))
q_thick = 5 / thickness
thick_split = 2 * strength * np.exp(-5) / ((eps_inf + 1)**2 * w_S)
thick_modes = ion_modes(q_thick, [w_T], [strength])[0]
assert abs((thick_modes[1] - thick_modes[0]) / thick_split - 1) < 0.01

# Damping: complex root of the damped permittivity condition
for x, w0 in zip(branch_x(q_work), energy):
    root = newton(lambda w: eps_inf + x + strength
                  / (w_T**2 - w**2 - 1j * damping * w), w0 - 0.1j, tol=1e-11)
    expected = np.sqrt(w0**2 - damping**2 / 4) - 0.5j * damping
    assert abs(root - expected) < 1e-6
lifetime = HBAR / damping
travel = np.abs(velocity) * lifetime * 1e9


def maxwell_energy(guess, q, light=HBAR_C):
    """Match magnetic field and its derivative over eps at both faces."""
    def determinant(w):
        eps = permittivity(w)
        k_out = np.sqrt(q**2 - (w / light)**2)
        k_in = np.sqrt(q**2 - eps * (w / light)**2)
        up = np.exp(k_in * thickness / 2)
        down = 1 / up
        r, s = eps * k_out / q, k_in / q
        return np.linalg.det(np.array([
            [1, -down, -up, 0],
            [r, -s * down, s * up, 0],
            [0, up, down, -1],
            [0, s * up, -s * down, r]]))
    return brentq(determinant, guess - 0.3, guess + 0.3, xtol=1e-11)


static_limit = np.array([maxwell_energy(w, q_work, HBAR_C * 1e6) for w in energy])
assert np.max(np.abs(static_limit - energy)) < 1e-6
retardation = np.array([maxwell_energy(w, q_work) for w in energy]) - energy
q_small = 0.002
small_lower = formula_energy(q_small)[0]
small_shift = maxwell_energy(small_lower, q_small) - small_lower

# Native oxide on both faces
oxide_shift = ion_modes(q_work, [w_T], [strength], oxide_eps)[0] - coarse

# Residual free carriers: rough density (cm^-3) and mass (electron masses)
carriers, mass = 1e17, 0.35
plasma = HBAR * np.sqrt(carriers * 1e6 * const.e**2
                        / (const.epsilon_0 * mass * const.m_e))
carrier_shift = np.array([
    brentq(lambda w: permittivity(w) - plasma**2 / w**2 + x, w0 - 0.5, w0 + 0.5)
    for x, w0 in zip(branch_x(q_work), energy)]) - energy

# Rough estimates for heating and strain
temperature, softening = 400.0, 0.002
heat_shift = -softening * (temperature - 300)
occupation = 1 / np.expm1(energy / (K_B * temperature))
strain, stiffness_ratio, grueneisen = 1e-3, 0.35, 1.3
strain_shift = -grueneisen * 2 * strain * (1 - stiffness_ratio) * energy.mean()

# Rough longitudinal band: drop from zone centre to zone edge, lattice constant
band_drop, lattice = 17.0, 0.436
k_edge = 2 * np.pi / lattice
phase = np.arcsin(np.sqrt((w_L - energy) / band_drop))
k_short = 2 * k_edge * phase / np.pi
ladder = (band_drop * np.pi / (2 * k_edge) * np.sin(2 * phase)
          * 2 * np.pi / thickness)


def pair(label, values, form, unit):
    print(f"{label}: lower {values[0]:{form}}, upper {values[1]:{form}} {unit}")


print(f"thickness d = {thickness:.1f} nm; q = {q_work:.3f} /nm")
print(f"qd = {q_work * thickness:.3f}; wavelength = {2*np.pi/q_work:.1f} nm")
print(f"w_T = {w_T:.1f} meV; w_L = {w_L:.1f} meV")
print(f"eps_inf = {eps_inf:.2f}; static eps = {eps_static:.3f}")
print(f"S = {strength:.1f} meV^2")
pair("required eps", -branch_x(q_work), ".4f", "")
pair("surface phonon energy", energy, ".3f", "meV")
pair("same, as wavenumber", energy * PER_CM, ".1f", "cm^-1")
pair("ion-model energy, fine mesh", fine, ".3f", "meV")
print(f"mesh-refinement shift = {mesh_shift:.1e} meV")
print(f"largest ion-model error, qd 0.2, 1, 5 = {largest_error:.1e} meV")
print(f"branch splitting = {energy[1] - energy[0]:.3f} meV")
pair("energy at qd=0.2", formula_energy(0.2 / thickness), ".3f", "meV")
pair("energy at qd=5", formula_energy(q_thick), ".3f", "meV")
print(f"thick-slab limit (eps=-1) = {w_S:.3f} meV")
print(f"thick-slab splitting formula, qd=5 = {thick_split:.4f} meV")
print(f"ion-model splitting, qd=5 = {thick_modes[1]-thick_modes[0]:.4f} meV")
pair("normal share of motion", normal_share(q_work), ".4f", "")
pair("group velocity", velocity, ".3e", "m/s")
pair("thin-slab velocity limit", thin_velocity, ".3e", "m/s")
print(f"damping g = {damping:.2f} meV; lifetime = {lifetime*1e12:.3f} ps")
pair("distance in one lifetime", travel, ".1f", "nm")
print(f"two-vibration test: {len(two_found)} surface branches")
print("two-vibration energies: " + ", ".join(f"{w:.2f}" for w in two_found) + " meV")
print("--- neglected effects ---")
pair("w/c", energy / HBAR_C, ".2e", "/nm")
pair("retardation shift", retardation, ".1e", "meV")
print(f"lower branch at q={q_small:.3f} /nm = {small_lower:.3f} meV")
print(f"its retardation shift = {small_shift:.3f} meV")
pair("damping shift", -damping**2 / (8 * energy), ".1e", "meV")
print(f"oxide: {oxide_thickness:.1f} nm per face, rough eps {oxide_eps:.1f}")
pair("oxide shift", oxide_shift, ".3f", "meV")
print(f"carriers = {carriers:.0e} cm^-3; mass = {mass:.2f} m_e")
print(f"unscreened plasma energy = {plasma:.2f} meV")
pair("carrier shift", carrier_shift, ".3f", "meV")
print(f"rough softening = {softening:.3f} meV/K")
print(f"heating shift, 300 to {temperature:.0f} K = {heat_shift:.2f} meV")
pair("occupation at 400 K", occupation, ".4f", "")
print(f"in-plane strain = {strain*100:.2f} %; Grueneisen = {grueneisen:.1f}")
print(f"stiffness ratio c12/c11 = {stiffness_ratio:.2f}")
print(f"rough strain shift = {strain_shift:.2f} meV")
print(f"rough longitudinal band drop = {band_drop:.1f} meV")
print(f"lattice constant = {lattice:.3f} nm")
pair("matching short-wave k", k_short, ".2f", "/nm")
pair("same-parity ladder spacing", ladder, ".2f", "meV")
print("success")
```

Output:

```
thickness d = 20.0 nm; q = 0.050 /nm
qd = 1.000; wavelength = 125.7 nm
w_T = 99.0 meV; w_L = 120.0 meV
eps_inf = 6.50; static eps = 9.550
S = 29893.5 meV^2
required eps: lower -2.1640, upper -0.4621 
surface phonon energy: lower 115.114, upper 118.721 meV
same, as wavenumber: lower 928.5, upper 957.6 cm^-1
ion-model energy, fine mesh: lower 115.114, upper 118.721 meV
mesh-refinement shift = 1.8e-05 meV
largest ion-model error, qd 0.2, 1, 5 = 5.4e-04 meV
branch splitting = 3.607 meV
energy at qd=0.2: lower 107.745, upper 119.710 meV
energy at qd=5: lower 117.387, upper 117.448 meV
thick-slab limit (eps=-1) = 117.417 meV
thick-slab splitting formula, qd=5 = 0.0610 meV
ion-model splitting, qd=5 = 0.0609 meV
normal share of motion: lower 0.0745, upper 0.9255 
group velocity: lower 9.678e+04, upper -3.103e+04 m/s
thin-slab velocity limit: lower 2.294e+06, upper -4.479e+04 m/s
damping g = 0.60 meV; lifetime = 1.097 ps
distance in one lifetime: lower 106.2, upper 34.0 nm
two-vibration test: 4 surface branches
two-vibration energies: 63.34, 63.86, 110.79, 113.64 meV
--- neglected effects ---
w/c: lower 5.83e-04, upper 6.02e-04 /nm
retardation shift: lower -3.4e-04, upper -1.6e-04 meV
lower branch at q=0.002 /nm = 101.637 meV
its retardation shift = -0.079 meV
damping shift: lower -3.9e-04, upper -3.8e-04 meV
oxide: 1.0 nm per face, rough eps 5.0
oxide shift: lower -0.842, upper -0.281 meV
carriers = 1e+17 cm^-3; mass = 0.35 m_e
unscreened plasma energy = 19.85 meV
carrier shift: lower 0.052, upper 0.073 meV
rough softening = 0.002 meV/K
heating shift, 300 to 400 K = -0.20 meV
occupation at 400 K: lower 0.0368, upper 0.0330 
in-plane strain = 0.10 %; Grueneisen = 1.3
stiffness ratio c12/c11 = 0.35
rough strain shift = -0.20 meV
rough longitudinal band drop = 17.0 meV
lattice constant = 0.436 nm
matching short-wave k: lower 5.19, upper 2.55 /nm
same-parity ladder spacing: lower 0.53, upper 0.31 meV
success
```
